# Funnelling length and prompt collected charge at a p⁺n storage node

## What I want and what I assume

An ion crosses a reverse-biased p⁺n junction whose p⁺ side is the storage node of a memory cell. I want the charge that drift delivers to the node, and the length of track holding that much charge. The derivation follows Hu's funnel model, with the carrier roles set by the p⁺n polarity.

I put the junction plane at $x=0$, with $x$ increasing into the n-type layer, which ends at a contact at $x=D$. Symbols: $q>0$ is the elementary charge, $N_D$ the donor density, $\varepsilon$ the permittivity, and $\mu_n,\mu_p$ the electron and hole mobilities. My premises are:

1. The junction is abrupt and one-sided. Before the strike, the slab $0<x<W$ is depleted and the layer below it is neutral.
2. The track is straight, at angle $\theta$ to the junction normal with $0\le\theta<\pi/2$. It runs through the whole n-type layer and creates $N_0$ electron–hole pairs per unit path length. Charge generated in the p⁺ layer is left out.
3. The electrostatic potential difference between the p⁺ node and the contact at $x=D$ stays fixed.
4. During the prompt phase there is no recombination. No electrons enter or leave the slab through $x=0$, and no holes cross $x=D$.
5. Carriers cross $x=W$ inside the plasma column and by drift. There $n=p\gg N_D$, and the mobilities are constant.
6. The prompt phase ends when the slab is depleted again, with its original field restored.
7. No current leaves through the side walls.

## Depletion width

The field points from the n-type layer towards the p⁺ node, in the $-x$ direction. I write $\mathcal E=-E_x$, so that $\mathcal E$ is positive before the strike. Poisson's equation in the slab is

$$
\frac{d\mathcal E}{dx}=-\frac{qN_D}{\varepsilon},\qquad \mathcal E(W)=0,
$$

which gives

$$
\mathcal E(x)=\frac{qN_D}{\varepsilon}(W-x).
$$

The total potential drop is the built-in potential $V_{bi}$ plus the reverse bias $V_R$. Integrating the field,

$$
V_{bi}+V_R=\int_0^W\mathcal E\,dx=\frac{qN_DW^2}{2\varepsilon},
$$

so

$$
W=\sqrt{\frac{2\varepsilon(V_{bi}+V_R)}{qN_D}}. \tag{1}
$$

## Pairs left in the slab

Let $\Lambda$ be the energy loss per unit path length divided by the mass density $\rho$. The energy loss per unit length is then $\Lambda\rho$. If one pair is created per energy $\epsilon_p$ deposited,

$$
N_0=\frac{\Lambda\rho}{\epsilon_p}. \tag{2}
$$

While descending a depth $W$, the track moves sideways by $W\tan\theta$. Its length in the slab is

$$
\sqrt{W^2+W^2\tan^2\theta}=\frac{W}{\cos\theta}.
$$

The strike therefore puts

$$
M=\frac{N_0W}{\cos\theta} \tag{3}
$$

electrons and equally many holes into the slab.

## Why the field reaches below the slab

The original field drives holes up towards the p⁺ node and electrons down towards the n-type layer. This separation produces a field opposed to the original one, so the potential drop across the slab along the column decreases. Call the reduced drop $V_s$. Premise 3 fixes the full drop, hence

$$
\int_W^D\mathcal E\,dx=V_{bi}+V_R-V_s>0.
$$

The missing part of the drop appears below the old depletion edge. This is the funnel field: it pulls holes from the lower column upwards and pushes electrons downwards.

## Counting carriers through the depletion edge

I integrate over the column's cross-section in the plane $x=W$ and define

$$
F(t)=\int p\,\mathcal E\,dA .
$$

Because $n=p$ there, electrons leave the slab downwards at the rate $\mu_nF$, and holes enter it from below at the rate $\mu_pF$. The two motions are opposite, but their electric currents add, because the charges are opposite too.

Let $N_e(t)$ be the number of electrons in the slab. Their only exit is through $x=W$, so

$$
\frac{dN_e}{dt}=-\mu_nF .
$$

The initial number is $M$ and the final number is zero. With $S=\int F\,dt$ taken over the prompt phase,

$$
\mu_nS=M. \tag{4}
$$

This fixes $S$ without requiring the history of the field. The number of holes that enter from below is

$$
\mu_pS=M\frac{\mu_p}{\mu_n}. \tag{5}
$$

Let $H(t)$ be the rate at which holes pass from the slab into the p⁺ node. The number of holes in the slab, $N_h$, obeys

$$
\frac{dN_h}{dt}=\mu_pF-H .
$$

It also starts at $M$ and ends at zero. Integration gives

$$
\int H\,dt=M+\mu_pS=M\left(1+\frac{\mu_p}{\mu_n}\right). \tag{6}
$$

The first term is the slab's own holes; the second is the holes supplied by the funnel.

## From carriers to terminal charge

The terminal current also contains displacement current. Through the junction plane, the total current towards the node is

$$
I=qH+\varepsilon\frac{d}{dt}\int\mathcal E(0)\,dA .
$$

Pair creation is locally neutral, so the field just after the strike equals the field before it. Premise 6 gives the same field at the end. The displacement term therefore integrates to zero, and the prompt charge is

$$
\boxed{Q=\frac{qN_0W}{\cos\theta}\left(1+\frac{\mu_p}{\mu_n}\right)} \tag{7}
$$

As a check, I count the conduction charge through $x=W$. Electrons contribute $q\mu_nS$ and holes $q\mu_pS$. By (4), their sum is $qM(1+\mu_p/\mu_n)$, in agreement with (7).

The lower column stays neutral as well. It gains $\mu_nS$ electrons from the slab and loses $(\mu_n+\mu_p)S$ electrons through the contact at $x=D$. Its net loss of electrons is $\mu_pS$, equal to its loss of holes.

## A pulse with an explicit time dependence

To see that the pulse duration drops out, I take $F=\kappa N_e$ with a constant $\kappa>0$. Then $N_e=Me^{-\mu_n\kappa t}$, and the conduction charge through $x=W$ is

$$
q(\mu_n+\mu_p)\kappa M\int_0^\infty e^{-\mu_n\kappa t}\,dt
=qM\left(1+\frac{\mu_p}{\mu_n}\right).
$$

The constant $\kappa$ sets the duration of this pulse but not its charge.

## Funnelling length

I define the funnelling length $L_f$ along the track, measured from the junction plane, as the length that initially held as many holes as the node collects promptly. Setting $qN_0L_f=Q$ gives

$$
\boxed{L_f=\frac{W}{\cos\theta}\left(1+\frac{\mu_p}{\mu_n}\right)} \tag{8}
$$

The corresponding depth is $L_f\cos\theta=W(1+\mu_p/\mu_n)$. The track length in the n-type layer is $L_t=D/\cos\theta$. The lower column must hold at least the holes demanded by (5), which requires $L_t\ge L_f$.

For an n⁺p junction, electrons and holes exchange roles throughout the argument. At equal $N_0$, $W$ and $\theta$, the magnitude of its prompt charge is

$$
Q'=\frac{qN_0W}{\cos\theta}\left(1+\frac{\mu_n}{\mu_p}\right),
\qquad
\frac{Q'}{Q}=\frac{\mu_n}{\mu_p}. \tag{9}
$$

The carrier expelled into the substrate stands in the denominator of the mobility ratio. If it is the faster carrier, the slab empties with fewer carriers of the other kind drawn in. For $\mu_n>\mu_p$, the p⁺n factor lies between 1 and 2, while the n⁺p factor exceeds 2.

## Adding diffusion and testing for upset

After the prompt phase, $N_0(L_t-L_f)$ holes remain in the n-type layer. Let a fraction $f$ of them reach the node by diffusion within the cell's response time. The total collected charge is

$$
Q_{tot}=Q+fqN_0(L_t-L_f),\qquad 0\le f\le1.
$$

I model the cell as upset when $Q_{tot}>Q_c$, where $Q_c$ is its critical charge. If $Q<Q_c$ and $L_t>L_f$, upset requires

$$
f>f_c=\frac{Q_c-Q}{qN_0(L_t-L_f)}. \tag{10}
$$

A value $f_c\ge1$ would rule out upset in this model.

At fixed geometry and bias, $Q$ is proportional to $\Lambda$. Prompt charge alone therefore reaches $Q_c$ at

$$
\Lambda_c=\Lambda\frac{Q_c}{Q}. \tag{11}
$$

## Numerical illustration: a model p⁺n node

I take a reverse bias of 1.0 V, a donor density of 10¹⁶ cm⁻³, an n-type layer 2 µm thick, and a track at $\theta=\pi/3$. The ion has $\Lambda=$ 2 MeV cm²/mg.

The semiconductor is a model with these assumed parameters:

| Assumed parameter | Value |
|---|---|
| relative permittivity | 12 |
| built-in potential | 0.8 V |
| mass density | 2.3 g/cm³ |
| energy per pair | 3.6 eV |
| electron mobility | 1200 cm²/(V s) |
| hole mobility | 400 cm²/(V s) |
| initial column radius | 100 nm |
| critical charge | 40 fC |

Equation (1) gives $W=$ 489 nm, so the track length in the slab is 977 nm. From (2), each unit of 1 MeV cm²/mg generates 10.2 fC/µm. The chosen ion generates 20.5 fC/µm.

Dividing $N_0$ by the column's circular cross-section gives an initial pair density of 4.07 × 10¹⁸ cm⁻³. This is more than a hundred times the donor density, so the column starts in the regime of premise 5; that it remains there through the prompt phase is part of the premise.

The mobility factor is $1+\mu_p/\mu_n=$ 1.33. Equations (8) and (7) then give

- funnelling length: $L_f=$ 1300 nm;
- prompt charge: $Q=$ 26.7 fC.

The available track length, $L_t=$ 4000 nm, exceeds $L_f$, as required.

The prompt charge is below the critical charge. Diffusion must supply more than 13.3 fC, which by (10) means collecting a fraction greater than $f_c=$ 0.241 of the remaining holes. Without diffusion, the prompt charge reaches the critical value at $\Lambda_c=$ 3.00 MeV cm²/mg.

For the n⁺p counterpart with the same $N_0$, $W$, $\theta$ and critical charge, (9) gives $Q'=$ 80.0 fC. Its prompt charge alone exceeds the threshold. In this model, exchanging the junction polarity decides whether drift by itself upsets the cell.